# Choosing the screening length for ionised donors in degenerate GaAs: test program

```python
"""
Result under test: the Yukawa screening length lam of an ionised donor in a
degenerate single-valley semiconductor follows from the Friedel sum rule
    (2/pi) * sum_l (2l+1) delta_l(kF; lam) = 1,
solved by the iteration lam -> lam / sqrt(charge(lam)).
Effective atomic units: length a* = eps*a0/m, energy Ha* = m*Ha/eps^2.
Potential V(r) = -Z exp(-r/lam)/r; Z = +1 donor, Z = -1 acceptor.
delta_l: absolute phase shift; kF: Fermi wave number; n: electron density.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit, spherical_jn, spherical_yn

pi = np.pi


class Scatterer:
    """Variable-phase solver on the grid r = R s^2 for a set of wave numbers."""

    def __init__(self, wave_numbers, lmax=20, steps=800, radius=14.0):
        self.k = np.atleast_1d(np.asarray(wave_numbers, float))
        self.steps = steps
        self.s = np.linspace(np.sqrt(1e-6 / radius), 1.0, 2 * steps + 1)
        self.r = radius * self.s**2
        self.jacobian = 2 * radius * self.s
        x = self.r[:, None] * self.k[None, :]
        self.j = np.stack([x * spherical_jn(l, x) for l in range(lmax + 1)], -1)
        self.y = np.stack([x * spherical_yn(l, x) for l in range(lmax + 1)], -1)
        self.degeneracy = 2 * np.arange(lmax + 1) + 1

    def phases(self, lam, Z=1.0):
        """Return exact and first-Born phases, each of shape (k, l)."""
        strength = 2 * Z * np.exp(-self.r / lam) / self.r * self.jacobian
        pull = strength[:, None] / self.k[None, :]
        h = self.s[2] - self.s[0]

        def slope(i, d):
            wave = np.cos(d) * self.j[i] - np.sin(d) * self.y[i]
            return pull[i][:, None] * wave**2

        d = np.zeros(self.j.shape[1:])
        for i in range(0, 2 * self.steps, 2):
            a = slope(i, d)
            b = slope(i + 1, d + h / 2 * a)
            c = slope(i + 1, d + h / 2 * b)
            e = slope(i + 2, d + h * c)
            d = d + h / 6 * (a + 2 * b + 2 * c + e)
        simpson = np.ones(2 * self.steps + 1)
        simpson[1:-1:2] = 4
        simpson[2:-1:2] = 2
        simpson *= h / 6
        born = np.einsum('i,ik,ikl->kl', simpson, pull, self.j**2)
        return d, born

    def charge(self, lam, Z=1.0):
        """Displaced electrons per k, with the high-l tail summed in Born order."""
        d, born = self.phases(lam, Z)
        return 2 / pi * (2 * Z * self.k * lam**2 + (d - born) @ self.degeneracy)


def iterate_length(charge_ratio, start):
    lam, history = start, []
    for _ in range(40):
        q = charge_ratio(lam)
        history.append((lam, q))
        if abs(q - 1) < 1e-11:
            return lam, history
        lam /= np.sqrt(q)
    raise RuntimeError("iteration did not converge")


def transport_section(d, k):
    full = np.append(d, 0.0)
    l = np.arange(len(d))
    return 4 * pi / k**2 * np.sum((l + 1) * np.sin(full[:-1] - full[1:])**2)


def born_section(k, lam):
    b = 4 * k**2 * lam**2
    return 2 * pi / k**4 * (np.log(1 + b) - b / (1 + b))


# Rough typical values for n-type GaAs
mass, eps, density_cm3, nonparab = 0.067, 12.9, 1e18, 0.6
a_nm = const.physical_constants['Bohr radius'][0] * 1e9 * eps / mass
ha_eV = const.physical_constants['Hartree energy in eV'][0] * mass / eps**2
kB = const.k / const.e / ha_eV


def fermi_k(n_cm3):
    return (3 * pi**2 * n_cm3 * 1e-21 * a_nm**3)**(1 / 3)


kF = fermi_k(density_cm3)
EF = kF**2 / 2
n = kF**3 / (3 * pi**2)
lam_TF = np.sqrt(pi / (4 * kF))

# Zero-temperature solution
sc = Scatterer([kF])
lam, history = iterate_length(lambda x: sc.charge(x)[0], lam_TF)
delta, born = (q[0] for q in sc.phases(lam))
lam_acc, _ = iterate_length(lambda x: -sc.charge(x, -1.0)[0], lam_TF)
assert lam < lam_TF < lam_acc

# Phases against direct integration of the radial Schroedinger equation
for l in range(5):
    r0, r1 = 1e-3, 12.0
    sol = solve_ivp(
        lambda r, u: [u[1], (l * (l + 1) / r**2 - 2 * np.exp(-r / lam) / r
                             - kF**2) * u[0]],
        (r0, r1), [r0**(l + 1) * (1 - r0 / (l + 1)),
                   (l + 1) * r0**l - (l + 2) / (l + 1) * r0**(l + 1)],
        method='DOP853', rtol=1e-10, atol=1e-22)
    u, du = sol.y[:, -1]
    x = kF * r1
    j, y = x * spherical_jn(l, x), x * spherical_yn(l, x)
    dj = kF * (spherical_jn(l, x) + x * spherical_jn(l, x, True))
    dy = kF * (spherical_yn(l, x) + x * spherical_yn(l, x, True))
    direct = np.arctan((du * j - u * dj) / (du * y - u * dy))
    assert abs(np.sin(direct - delta[l])) < 1e-5

# Closure of the Born sum, and convergence in lmax and grid
born_sum = 2 / pi * born @ sc.degeneracy
assert abs(born_sum / (4 * kF * lam**2 / pi) - 1) < 3e-4
coarse = Scatterer([kF], lmax=12, steps=400)
assert abs(coarse.charge(lam)[0] - 1) < 2e-5


# Second-order charge: even part in Z of the computed charge
def second_order(k, x):
    return 4 * k * x**3 / (pi * (1 + 4 * k**2 * x**2))


for test_lam in (0.3, lam, 0.7):
    z = 0.05
    even = (sc.charge(test_lam, z)[0] + sc.charge(test_lam, -z)[0]) / (2 * z * z)
    assert abs(even / second_order(kF, test_lam) - 1) < 5e-3
lam_second = brentq(
    lambda x: 4 * kF * x**2 / pi + second_order(kF, x) - 1, 0.05, 2.0)

# Local error factor of the iteration against the observed error ratio
step = 0.01
log_slope = np.log(sc.charge(lam * np.exp(step))[0]
                   / sc.charge(lam * np.exp(-step))[0]) / (2 * step)
factor = 1 - log_slope / 2
observed = (history[2][0] - lam) / (history[1][0] - lam)
assert abs(observed / factor - 1) < 0.05


# Critical length for an s bound state, and Levinson's theorem
def final_slope(x):
    s = solve_ivp(lambda r, u: [u[1], -2 * np.exp(-r / x) / r * u[0]],
                  (1e-5, 25 * x), [1e-5, 1.0], rtol=1e-8, atol=1e-11)
    return s.y[1, -1]


lam_crit = brentq(final_slope, 0.7, 1.0, xtol=1e-7)
slow = Scatterer([0.05], lmax=0)
assert abs(slow.phases(0.7 * lam_crit)[0][0, 0]) < 0.5
assert abs(slow.phases(1.5 * lam_crit)[0][0, 0] - pi) < 0.5
assert lam < lam_crit


# Box levels on a uniform radial mesh
def box_levels(l, x, top, with_potential=True, radius=16.0, cells=5000):
    h = radius / cells
    r = h * np.arange(1, cells)
    diagonal = 1 / h**2 + l * (l + 1) / (2 * r**2)
    if with_potential:
        diagonal = diagonal - np.exp(-r / x) / r
    return eigh_tridiagonal(diagonal, np.full(cells - 2, -0.5 / h**2),
                            eigvals_only=True, select='v',
                            select_range=(-5.0, top))


assert box_levels(0, 1.5 * lam_crit, 1.0)[0] < 0 < box_levels(0, lam, 1.0)[0]


# Finite temperature at fixed electron density
def thermal_solution(T):
    kT = kB * T
    kmax = np.sqrt(2 * (EF + 30 * kT))
    t, w = np.polynomial.legendre.leggauss(48)
    k, w = kmax * (t + 1) / 2, kmax * w / 2
    mu = brentq(lambda m: np.sum(w * k**2 / pi**2
                * expit((m - k**2 / 2) / kT)) - n, -10 * kT, EF + kT)
    f = expit((mu - k**2 / 2) / kT)
    weight = w * k * f * (1 - f) / kT
    linear = 1 / np.sqrt(np.sum(weight * 4 * k / pi))
    gas = Scatterer(k, lmax=12, steps=400)
    x, _ = iterate_length(lambda y: weight @ gas.charge(y), linear)
    assert x < lam_crit
    return mu, linear, x, gas, weight


mu77, lin77, lam77, gas77, weight77 = thermal_solution(77.0)
mu300, lin300, lam300, _, _ = thermal_solution(300.0)

# Unit charge recounted from box levels at 77 K (Born tail above l = 6)
kT77 = kB * 77.0
top = EF + 25 * kT77
d77, b77 = gas77.phases(lam77)
box_charge = weight77 @ (4 * gas77.k * lam77**2 / pi)
for l in range(7):
    occupied = np.sum(expit((mu77 - box_levels(l, lam77, top)) / kT77))
    empty = np.sum(expit((mu77 - box_levels(l, lam77, top, False)) / kT77))
    counted = occupied - empty
    assert abs(counted - weight77 @ d77[:, l] / pi) < 5e-4
    box_charge += 2 * (2 * l + 1) * (counted - weight77 @ b77[:, l] / pi)
assert abs(box_charge - 1) < 3e-3

# Transport cross section: angular quadrature and weak-coupling limit
sigma = transport_section(delta, kF)
c, wc = np.polynomial.legendre.leggauss(80)
amplitude = np.polynomial.legendre.legval(
    c, sc.degeneracy * np.exp(1j * delta) * np.sin(delta)) / kF
assert abs(2 * pi * np.sum(wc * (1 - c) * abs(amplitude)**2) / sigma - 1) < 1e-8
z = 0.02
weak = sum(transport_section(sc.phases(lam, q)[0][0], kF)
           for q in (z, -z)) / (2 * z * z)
assert abs(weak / born_section(kF, lam) - 1) < 2e-3


def mobility(section):
    area = section * (a_nm * 1e-9)**2
    k_si = kF / (a_nm * 1e-9)
    return 1e4 * const.e / (const.hbar * k_si * density_cm3 * 1e6 * area)


# Sizes of neglected effects. The exchange entry is a change of decay length only,
# not a correction to lam in the Z = 1 Yukawa potential: exchange also makes the
# potential felt by an electron stronger.
def linear_length(mu_of_k):
    h = 1e-4 * kF
    dmu_dk = (mu_of_k(kF + h) - mu_of_k(kF - h)) / (2 * h)
    return 1 / np.sqrt(4 * pi * kF**2 / pi**2 / dmu_dk)


assert abs(linear_length(lambda k: k**2 / 2) / lam_TF - 1) < 1e-7
alpha = nonparab * ha_eV
lam_np = linear_length(lambda k: (np.sqrt(1 + 2 * alpha * k**2) - 1) / (2 * alpha))
lam_x = linear_length(lambda k: k**2 / 2 - k / pi)
cell = (3 / (4 * pi * n))**(1 / 3)
outside = quad(lambda r: r * np.exp(-r / lam) / lam**2, cell, 40 * lam)[0]
assert abs(outside - (1 + cell / lam) * np.exp(-cell / lam)) < 1e-8
rms = np.sqrt(n * quad(lambda r: 4 * pi * np.exp(-2 * r / lam), 0, 40 * lam)[0])
assert abs(rms / np.sqrt(2 * pi * n * lam) - 1) < 1e-7


def lindhard(x):
    return 0.5 + (1 - x * x) / (4 * x) * np.log(abs((1 + x) / (1 - x)))


def born_angular(shape):
    return quad(lambda u: 8 * pi * u / (2 * kF**2 * u
                + shape(np.sqrt(u / 2)) / lam_TF**2)**2, 0, 2, limit=200)[0]


sigma_TF = born_angular(lambda x: 1.0)
assert abs(sigma_TF / born_section(kF, lam_TF) - 1) < 1e-7
sigma_Lind = born_angular(lindhard)

# Output
print(f"mass {mass} m_e, dielectric constant {eps} (rough inputs)")
print(f"electron = donor density {density_cm3:.1e} cm^-3")
print(f"effective Bohr radius a* {a_nm:.3f} nm")
print(f"effective Hartree Ha* {ha_eV:.5f} eV")
print(f"kF {kF / a_nm:.4f} nm^-1; kF a* {kF:.4f}")
print(f"Fermi energy {EF * ha_eV:.4f} eV")
print(f"Thomas-Fermi length {lam_TF * a_nm:.4f} nm")
for i, (x, q) in enumerate(history):
    print(f"iterate {i}: length {x * a_nm:.7f} nm, charge {q:.9f} e")
print(f"iteration error factor: slope {factor:.5f}, observed {observed:.5f}")
print(f"Friedel length {lam * a_nm:.4f} nm = {lam * a_nm * 10:.3f} angstrom")
print(f"Friedel/Thomas-Fermi length ratio {lam / lam_TF:.5f}")
print(f"length from second-order charge {lam_second * a_nm:.4f} nm")
print(f"acceptor Friedel length {lam_acc * a_nm:.4f} nm")
print(f"critical length for a bound state {lam_crit * a_nm:.4f} nm")
for l in range(5):
    part = 2 * (2 * l + 1) * delta[l] / pi
    print(f"l={l}: phase {delta[l]:.5f} rad, Born {born[l]:.5f} rad, "
          f"charge {part:.5f} e")
for L in (4, 8, 12):
    g = sc.degeneracy[:L + 1]
    plain = 2 / pi * delta[:L + 1] @ g
    closed = 4 * kF * lam**2 / pi + 2 / pi * (delta - born)[:L + 1] @ g
    print(f"charge to l={L}: plain {plain:.6f} e, with Born tail {closed:.8f} e")
for dens in (3e17, 3e18):
    k = fermi_k(dens)
    tf = np.sqrt(pi / (4 * k))
    other = Scatterer([k])
    x, _ = iterate_length(lambda y: other.charge(y)[0], tf)
    print(f"density {dens:.0e} cm^-3: TF {tf * a_nm:.4f} nm, "
          f"Friedel {x * a_nm:.4f} nm")
print(f"transport cross section {sigma * a_nm**2:.4f} nm^2")
print(f"mobility, phase shifts {mobility(sigma):.0f} cm2/Vs")
print(f"mobility, Born, Friedel length "
      f"{mobility(born_section(kF, lam)):.0f} cm2/Vs")
print(f"mobility, Born, TF length {mobility(sigma_TF):.0f} cm2/Vs")
print(f"mobility, Born, Lindhard screening {mobility(sigma_Lind):.0f} cm2/Vs")
print(f"kF times transport mean free path {kF / (n * sigma):.2f}")
for T, m, a, b in ((77, mu77, lin77, lam77), (300, mu300, lin300, lam300)):
    print(f"{T} K: kT {kB * T * ha_eV:.5f} eV, mu {m * ha_eV:.5f} eV, "
          f"linear {a * a_nm:.4f} nm, Friedel {b * a_nm:.4f} nm")
print(f"charge recounted from box levels at 77 K {box_charge:.5f} e")
print(f"non-parabolicity input {nonparab} eV^-1 (rough)")
print(f"linear length change, non-parabolicity {100 * (lam_np / lam_TF - 1):.2f} %")
print(f"linear length change, exchange {100 * (lam_x / lam_TF - 1):.2f} %")
print(f"mean donor cell radius {cell * a_nm:.3f} nm")
print(f"Yukawa cloud outside that cell {100 * outside:.1f} %")
print(f"rms potential of random donors {rms * ha_eV:.4f} eV")
print("no test failed")
```

Output:

```
mass 0.067 m_e, dielectric constant 12.9 (rough inputs)
electron = donor density 1.0e+18 cm^-3
effective Bohr radius a* 10.189 nm
effective Hartree Ha* 0.01096 eV
kF 0.3094 nm^-1; kF a* 3.1520
Fermi energy 0.0544 eV
Thomas-Fermi length 5.0859 nm
iterate 0: length 5.0858802 nm, charge 1.046077176 e
iterate 1: length 4.9726085 nm, charge 1.000913061 e
iterate 2: length 4.9703399 nm, charge 1.000018619 e
iterate 3: length 4.9702936 nm, charge 1.000000380 e
iterate 4: length 4.9702926 nm, charge 1.000000008 e
iterate 5: length 4.9702926 nm, charge 1.000000000 e
iterate 6: length 4.9702926 nm, charge 1.000000000 e
iteration error factor: slope 0.02040, observed 0.02040
Friedel length 4.9703 nm = 49.703 angstrom
Friedel/Thomas-Fermi length ratio 0.97727
length from second-order charge 4.9713 nm
acceptor Friedel length 5.2002 nm
critical length for a bound state 8.5575 nm
l=0: phase 0.40833 rad, Born 0.37235 rad, charge 0.25995 e
l=1: phase 0.14125 rad, Born 0.13384 rad, charge 0.26976 e
l=2: phase 0.05869 rad, Born 0.05703 rad, charge 0.18682 e
l=3: phase 0.02633 rad, Born 0.02593 rad, charge 0.11734 e
l=4: phase 0.01230 rad, Born 0.01220 rad, charge 0.07050 e
charge to l=4: plain 0.904366 e, with Born tail 0.99974114 e
charge to l=8: plain 0.990495 e, with Born tail 0.99999780 e
charge to l=12: plain 0.999130 e, with Born tail 0.99999998 e
density 3e+17 cm^-3: TF 6.2160 nm, Friedel 5.9668 nm
density 3e+18 cm^-3: TF 4.2349 nm, Friedel 4.1779 nm
transport cross section 11.4837 nm^2
mobility, phase shifts 4276 cm2/Vs
mobility, Born, Friedel length 5151 cm2/Vs
mobility, Born, TF length 5019 cm2/Vs
mobility, Born, Lindhard screening 4743 cm2/Vs
kF times transport mean free path 26.94
77 K: kT 0.00664 eV, mu 0.05374 eV, linear 5.1195 nm, Friedel 4.9996 nm
300 K: kT 0.02585 eV, mu 0.04188 eV, linear 5.7035 nm, Friedel 5.5585 nm
charge recounted from box levels at 77 K 0.99998 e
non-parabolicity input 0.6 eV^-1 (rough)
linear length change, non-parabolicity -3.02 %
linear length change, exchange -5.18 %
mean donor cell radius 6.204 nm
Yukawa cloud outside that cell 64.5 %
rms potential of random donors 0.0197 eV
no test failed
```
